# Comment: integrated COHP, the energy zero, and the Börnsen–Fähnle covalent energy

**The argument under review**

The argument runs as follows. The band energy of a solid is a sum of on-site terms and pair terms, and the pair term of atoms $A$ and $B$ is the crystal orbital Hamilton population integrated to the Fermi level, ICOHP. It has the unit of energy and belongs to one bond, so it is read as the energy of that bond, and bonds are ranked by it. The zero of the potential is said not to matter, because the energy axis is measured from the Fermi level. A closing remark adds that any remaining doubt is removed by the Börnsen–Fähnle covalent energy $E_{\rm cov}$, which is then the bond energy.

The first sentence is right. The claim about the zero is wrong in a nonorthogonal basis. The closing remark is right about the zero and wrong about the bond energy. Hartree atomic units are used.

**1. What is correct**

Let $\chi_\mu$ be atom-centred functions, $S_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle$ and $H_{\mu\nu}=\langle\chi_\mu|\hat h|\chi_\nu\rangle$, with $\hat h$ a one-electron (mean-field) Hamiltonian. The states obey $Hc_n=\varepsilon_nSc_n$ with $c_n^\dagger Sc_n=1$. With occupations $f_n$, define $P_{\nu\mu}=\sum_nf_n\,c_{\nu n}c_{\mu n}^*$. Multiplying the eigenvalue equation by $c_n^\dagger$ gives $\varepsilon_n=\sum_{\mu\nu}c^*_{\mu n}H_{\mu\nu}c_{\nu n}$, so

$$E_{\rm band}=\sum_nf_n\varepsilon_n=\sum_{\mu\nu}H_{\mu\nu}P_{\nu\mu},\qquad N=\sum_nf_n=\sum_{\mu\nu}S_{\mu\nu}P_{\nu\mu}.$$

Both matrices in each product are Hermitian, so the terms $(\mu\nu)$ and $(\nu\mu)$ are complex conjugates and add to twice the real part. For two atoms,

$${\rm ICOHP}_{AB}=2\,{\rm Re}\!\!\sum_{\mu\in A,\nu\in B}\!\!H_{\mu\nu}P_{\nu\mu},\qquad{\rm ICOOP}_{AB}=2\,{\rm Re}\!\!\sum_{\mu\in A,\nu\in B}\!\!S_{\mu\nu}P_{\nu\mu}.$$

The second is the overlap population. With spin polarisation each spin has its own $H$ and $P$, and the two contributions are added. In a crystal, $H_{\mu\nu}(k)=\sum_Re^{ikR}H_{\mu0,\nu R}$ and likewise $S(k)$. Inserting this in $N_k^{-1}\sum_{kn}f\,c^\dagger H(k)c$ gives the same formulas per cell, with $\nu\to(\nu,R)$ and $P_{\nu R,\mu0}=N_k^{-1}\sum_{kn}f_{kn}\,c_{\nu}c_{\mu}^*e^{ikR}$. The partition $E_{\rm band}=E_{\rm on\text{-}site}+\sum_{A<B}{\rm ICOHP}_{AB}$ is an identity.

**2. The error about the zero**

Add a constant $c$ to the electron's potential energy at fixed $N$. Then $H'_{\mu\nu}=\langle\chi_\mu|\hat h+c|\chi_\nu\rangle=H_{\mu\nu}+cS_{\mu\nu}$, and $H'c_n=(\varepsilon_n+c)Sc_n$. The vectors, the order of the levels and $P$ are unchanged. In a self-consistent theory the Hartree and exchange-correlation potentials depend on $P$, so the old solution solves the new equations. Substituting $H'$,

$${\rm ICOHP}'_{AB}={\rm ICOHP}_{AB}+c\,{\rm ICOOP}_{AB}.$$

The on-site terms gain $c$ times the on-site part of $N$, which is $c\,(N-\sum{\rm ICOOP})$, and the two shifts add to $cN$.

The Fermi level does not help. The resolved function is ${\rm COHP}(E)=2{\rm Re}\sum_n\sum_{\mu\nu}H_{\mu\nu}c_{\nu n}c^*_{\mu n}\,\delta(E-\varepsilon_n)$. Here $\mu\in A$, $\nu\in B$, and $n$ runs over spin orbitals, so that a doubly occupied level is counted twice and the integral to $E_F$ is ICOHP. The constant enters in two places, the argument of $\delta$ and the weight $H_{\mu\nu}$:

$${\rm COHP}'(E)={\rm COHP}(E-c)+c\,{\rm COOP}(E-c).$$

Plotting against $E-E_F$, with $E_F'=E_F+c$, undoes the first change and leaves the second.

A bond energy, a difference of total energies of neutral systems, cannot move in this way. If $c$ comes from a uniform electrostatic potential $\phi$, an electron gains $c=-\phi$ and a nucleus of charge $Z$ gains $Z\phi=-cZ$. The total changes by $c\,(N-\sum Z)=0$. In a periodic calculation the cell average of the potential is set by convention, so $c$ is a free choice there.

Setting ${\rm ICOHP}'=0$ shows that a bond changes sign at $c_0=-{\rm ICOHP}/{\rm ICOOP}$. Equating the shifted values of two bonds shows that they swap rank at $c^*=-({\rm ICOHP}_1-{\rm ICOHP}_2)/({\rm ICOOP}_1-{\rm ICOOP}_2)$, unless their overlap populations are equal. If $S_{\mu\nu}=0$ between the atoms, ICOOP vanishes and the objection of this section falls away.

**3. What $E_{\rm cov}$ repairs**

Let $\varepsilon_\mu=H_{\mu\mu}/S_{\mu\mu}$, which is $H_{\mu\mu}$ for normalised functions. For an orbital pair $\mu\ne\nu$,

$$E_{{\rm cov},\mu\nu}=2\,{\rm Re}\,P_{\nu\mu}\Big[H_{\mu\nu}-\tfrac12S_{\mu\nu}(\varepsilon_\mu+\varepsilon_\nu)\Big].$$

Under the shift $\varepsilon_\mu\to\varepsilon_\mu+c$, and the bracket changes by $cS_{\mu\nu}-\tfrac12S_{\mu\nu}\,2c=0$. Comparison with section 2 shows what the definition does: $E_{{\rm cov},\mu\nu}$ is the ICOHP of the pair at $c=-(\varepsilon_\mu+\varepsilon_\nu)/2$, so each orbital pair gets its own zero, the mean of its two diagonal levels.

The subtracted terms return in the band energy. Summing them over all pairs $\mu<\nu$, each $\varepsilon_\mu$ collects every partner once:

$$\sum_{\mu<\nu}{\rm Re}(S_{\mu\nu}P_{\nu\mu})(\varepsilon_\mu+\varepsilon_\nu)=\sum_\mu\varepsilon_\mu\sum_{\nu\ne\mu}{\rm Re}\,S_{\mu\nu}P_{\nu\mu}.$$

The diagonal terms are $H_{\mu\mu}P_{\mu\mu}=\varepsilon_\mu S_{\mu\mu}P_{\mu\mu}$, and they complete the inner sum:

$$E_{\rm band}=\sum_\mu\varepsilon_\mu q_\mu+\sum_{\mu<\nu}E_{{\rm cov},\mu\nu},\qquad q_\mu=\sum_\nu{\rm Re}\,S_{\mu\nu}P_{\nu\mu}.$$

The $q_\mu$ are Mulliken gross populations with $\sum q_\mu=N$, so the first sum takes the whole shift $cN$. The cancellation uses $\delta H=cS$ and is shown for a uniform shift.

*Two-orbital dimer.* Take $H_{11}=H_{22}=\alpha$, $H_{12}=\beta$, $S_{12}=S$. The symmetric state is $(1,1)/\sqrt{2(1+S)}$ with $\varepsilon_+=(\alpha+\beta)/(1+S)$. Two electrons in it give $P_{12}=2/[2(1+S)]=1/(1+S)$. With four electrons, the eigenvector matrix obeys $C^TSC=1$, hence $CC^T=S^{-1}$, $P=2S^{-1}$ and $P_{12}=-2S/(1-S^2)$. With $g=2P_{12}$, in both cases ${\rm ICOHP}=g\beta$, ${\rm ICOOP}=gS$ and $E_{\rm cov}=g(\beta-\alpha S)$. For $\alpha=-0.5$, $\beta=-0.4$ Ha and $S=0.4$, $\beta-\alpha S=-0.2$ Ha. Two electrons have $g=2/1.4$, so ICOHP $=-0.5714$ Ha, ICOOP $=0.5714$ and $E_{\rm cov}=-0.2857$ Ha. Four have $g=-1.6/0.84$, giving $0.7619$ Ha, $-0.7619$ and $0.3810$ Ha. Both ICOHP values vanish at $c_0=-\beta/S=1$ Ha. At $c=1.5$ Ha they are $-0.5714+1.5\times0.5714=0.2857$ Ha and $0.7619-1.5\times0.7619=-0.3810$ Ha: the bonding case now reads as antibonding and the closed shell as bonding. Direct diagonalization at both zeros reproduces the closed forms, with $E_{\rm cov}$ unmoved.

This model is also a favourable case for the closing remark. Symmetry gives $q_1=q_2=N/2$, so the sum rule reads $E_{\rm cov}=E_{\rm band}-N\alpha$; for two electrons, $2(\varepsilon_+-\alpha)=2(\beta-\alpha S)/(1+S)$. That is minus the binding energy if the electrons do not interact, $\alpha$ equals the free-atom level, and the cores do not repel. Section 5 removes these three idealisations.

**4. A crystal at two natural zeros**

Take a chain of non-interacting electrons with period $a=5$ bohr and sites $A$ at $0$ and $B$ at $2$ bohr, so that bonds of 2 and 3 bohr alternate. The potential is a lattice sum of wells $-V_\mu e^{-(x-X_\mu)^2/w^2}$ with $V_A=1.2$, $V_B=0.8$ Ha and $w=1$ bohr. Each site carries one normalised Gaussian of exponent $0.5$ bohr$^{-2}$, and two electrons per cell fill the lower band on 24 $k$ points. One zero is that far from an isolated well. The other sets the cell average to zero. Each well integrates to $-V_\mu w\sqrt\pi$, so the average is $-2.0\sqrt\pi/5=-0.70898$ Ha and $c=0.70898$ Ha $=19.29$ eV. The integrals were done by quadrature separately for the two potentials, and the $k$-space bond values agree with those of a real-space ring of 24 cells.

For the short bond at the well zero, $P_{AB}=0.54181$, $H_{AB}=-0.40770$ Ha and $S_{AB}=0.36788$. Then ICOHP $=2(0.54181)(-0.40770)=-0.44179$ Ha and ICOOP $=2(0.54181)(0.36788)=0.39864$. The shift law predicts $-0.44179+0.70898\times0.39864=-0.15916$ Ha at the average zero, which is the recomputed value. The same bond in the same crystal is assigned $-12.02$ eV or $-4.33$ eV. The diagonal levels $-0.68138$ and $-0.43995$ Ha have mean $-0.56067$ Ha, so $E_{\rm cov}=-0.44179+0.56067\times0.39864=-0.21829$ Ha $=-5.94$ eV. At the average zero the levels are $0.02761$ and $0.26903$ Ha, and $-0.15916-0.14832\times0.39864$ gives the same number.

The long bond has ICOOP $=0.03297$, ICOHP $=-0.04408$ and $-0.02071$ Ha at the two zeros, and $E_{\rm cov}=-0.02560$ Ha. The ratio of short to long ICOHP falls from $10.0$ to $7.7$. The ranks swap at $c^*=0.39771/0.36567=1.0876$ Ha and the short bond changes sign at $c_0=0.44179/0.39864=1.1082$ Ha; recomputation confirms the swap at $c^*\pm0.05$ Ha and the zero at $c_0$. Both lie beyond $0.709$ Ha, so in this model the two natural conventions change the magnitudes and keep the order.

The sum rule at the well zero reads $(-0.68138)(1.52504)+(-0.43995)(0.47496)=-1.24809$ Ha, and adding all $E_{\rm cov}$ terms, $-0.24313$ Ha, gives $E_{\rm band}=-1.49122$ Ha. The two nearest bonds supply $-0.24389$ Ha and more distant pairs the remaining $+0.0008$ Ha.

**5. Why $E_{\rm cov}$ is still not a bond energy**

*(a) Invariance does not single it out.* If $E_{\rm ref}$ is any level of the system, it moves by $c$, and ${\rm ICOHP}-E_{\rm ref}{\rm ICOOP}$ changes by $c\,{\rm ICOOP}-c\,{\rm ICOOP}=0$. With the top of the filled band, $-0.69691$ Ha, the short bond of the chain gets $-0.44179+0.69691\times0.39864=-0.16397$ Ha at both zeros, against $E_{\rm cov}=-0.21829$ Ha. In the Löwdin basis, $H_L=S^{-1/2}HS^{-1/2}$, the shift is $S^{-1/2}cSS^{-1/2}=c\,\mathbb 1$, which has no off-site elements, so that ICOHP is invariant too.

*(b) It depends on how the orbitals of one atom are combined.* Let $\chi'=\chi T$ with $T$ real, invertible and block-diagonal in the atoms, and take real matrices. Then $H'_{AB}=T_A^TH_{AB}T_B$, and likewise $S$. The states are unchanged, $c=Tc'$, so $P'_{BA}=T_B^{-1}P_{BA}T_A^{-T}$. By the cyclic property, ${\rm tr}\,P'_{BA}H'_{AB}={\rm tr}\,T_B^{-1}P_{BA}H_{AB}T_B={\rm tr}\,P_{BA}H_{AB}$: ICOHP and ICOOP of an atom pair are invariant. Summing $E_{{\rm cov},\mu\nu}$ over the pair gives instead

$$E_{{\rm cov},AB}={\rm ICOHP}_{AB}-\sum_{\mu\in A,B}\varepsilon_\mu m_\mu,\qquad m_\mu=\sum_{\nu\ \text{on the other atom}}P_{\mu\nu}S_{\nu\mu},$$

a sum of products of diagonal elements. For $\mu\in A$, $m_\mu$ is a diagonal element of $M=P_{AB}S_{BA}$, and $M'=T_A^{-1}P_{AB}T_B^{-T}T_B^TS_{BA}T_A=T_A^{-1}MT_A$.

Take a diatomic along $z$ and rotate $p_x,p_z$ of a normalised shell by $\theta$, with $u=\cos^2\theta$ and $v=\sin^2\theta$. The mirror $x\to-x$ makes the $xz$ elements of $H$ and $M$ vanish, and $T^{-1}=T^T$, so $\varepsilon_1=u\varepsilon_x+v\varepsilon_z$, $\varepsilon_2=v\varepsilon_x+u\varepsilon_z$, and the same for $m$. Then

$$\varepsilon_1m_1+\varepsilon_2m_2=(u^2+v^2)(\varepsilon_xm_x+\varepsilon_zm_z)+2uv(\varepsilon_xm_z+\varepsilon_zm_x).$$

Since $u+v=1$, $u^2+v^2=1-2uv$, and the sum changes by $-2uv(\varepsilon_x-\varepsilon_z)(m_x-m_z)$. It enters with a minus sign:

$$\Delta E_{{\rm cov},AB}=2\cos^2\theta\sin^2\theta\sum_{\rm shells,\,spins}(\varepsilon_x-\varepsilon_z)(m_x-m_z).$$

A shell contributes nothing if its diagonal levels are degenerate. This is the $p$ part of what a rotation of the Cartesian axes does; $d$ shells would add their own terms.

The defect can be removed by using whole on-site blocks:

$$E^{\rm blk}_{AB}=2\,{\rm tr}\,P_{BA}\Big[H_{AB}-\tfrac12\big(H_{AA}S_{AA}^{-1}S_{AB}+S_{AB}S_{BB}^{-1}H_{BB}\big)\Big].$$

Under the shift, $H_{AA}S_{AA}^{-1}S_{AB}$ gains $cS_{AA}S_{AA}^{-1}S_{AB}=cS_{AB}$, the other term likewise, and the bracket is fixed. Under $T$, $H_{AA}S_{AA}^{-1}S_{AB}\to T_A^TH_{AA}T_A\,T_A^{-1}S_{AA}^{-1}T_A^{-T}\,T_A^TS_{AB}T_B$, which is $T_A^T(\dots)T_B$ as for $H_{AB}$, so the trace is fixed. The subtracted piece for $A$ is ${\rm tr}\,H_{AA}S_{AA}^{-1}S_{AB}P_{BA}$, the on-site term is ${\rm tr}\,H_{AA}S_{AA}^{-1}S_{AA}P_{AA}$, and together they give, for a diatomic, $E_{\rm band}=\sum_{Z=A,B}{\rm tr}[H_{ZZ}S_{ZZ}^{-1}(SP)_{ZZ}]+E^{\rm blk}_{AB}$. It is one more invariant number, and point (c) applies to it as well.

*(c) The band energy is not the total energy.* In Kohn–Sham theory $H=h+J+v_{xc}$, with $h$ the kinetic and electron–core part, and ${\rm tr}\,PJ=2E_H$. Thus $E_{\rm band}={\rm tr}\,Ph+2E_H+{\rm tr}\,Pv_{xc}$, while $E_{\rm tot}={\rm tr}\,Ph+E_H+E_{xc}+E_{nn}$. Subtracting,

$$E_{\rm tot}=E_{\rm band}+E_{\rm rem},\qquad E_{\rm rem}=-E_H-{\rm tr}\,Pv_{xc}+E_{xc}+E_{nn}.$$

For a diatomic with binding energy $D=E_A+E_B-E_{AB}$, applying this to molecule and atoms gives $-D={\rm ICOHP}+\Delta E_{\rm on\text{-}site}+\Delta E_{\rm rem}$, where $\Delta E_{\rm on\text{-}site}$ is the on-site sum minus the atomic band energies. Reading any pair term as $-D$ requires everything else to cancel.

**6. A self-consistent case: the InP molecule**

The calculation is spin-polarised PBE in the def2-SVP basis (44 functions) with a 28-electron core potential on In, so $N=36$ and the core charges are 21 and 15. The distance is a chosen $5.0$ bohr and the occupations are fixed to the $\sigma^2\sigma^2\sigma^2\pi^2$ valence triplet, which is not claimed to be the lowest state. Geometry optimisation, counterpoise correction, spin–orbit coupling and zero-point energy are left out, and basis and functional errors remain, so $D$ is an internal reference and not a prediction of experiment.

The zero is moved physically, by six charges $q$ on the axes at $\pm R$. In $-\sum q/|\mathbf r-\mathbf X|=-(q/R)\sum_l(r/R)^l\sum_XP_l(\cos\gamma_X)$, the $l=0$ term is $c=-6q/R$. Odd $l$ cancel between opposite charges, and $l=2$ gives $2\sum_i(3n_i^2-1)/2=3-3=0$ for a unit vector $\mathbf n$ along $\mathbf r$. The first surviving term is of order $c\,(r/R)^4$. With $R=500$ bohr and $q=-16.6667$, $c=0.2000$ Ha $=5.44$ eV, and the computed matrix of the charges differs from $cS$ by at most $7.7\times10^{-10}$ Ha. The self-consistent field was converged again, starting from the first density; shift laws and sum rules were tested to $10^{-4}$ Ha.

The total energy is $-531.174798$ Ha. The digits serve only to show the cancellation: the integration grid is coarse and its effect was not tested, and the larger def2-TZVP basis lowers the energy by $0.123$ Ha. With the charges the electronic calculation gives $-523.974798$ Ha and the cores add $-36\times0.2=-7.200000$ Ha, which restores it. Meanwhile ICOOP $=0.4126$, $c\,{\rm ICOOP}=0.0825$ Ha, and ICOHP moves from $-0.0489$ to $+0.0337$ Ha, or $-1.33$ to $+0.92$ eV. Here a modest shift reverses the sign, since $c_0=0.0489/0.4126=0.12$ Ha. In def2-TZVP, ICOOP is $0.326$ and ICOHP at the vacuum zero is $-0.039$ Ha, both about 20% smaller in magnitude, while $c_0$ remains $0.12$ Ha. The on-site sum moves by $0.2\,(36-0.4126)=7.1175$ Ha, from $-227.7170$ to $-220.5995$ Ha.

The three invariant measures stay fixed and disagree: $E_{\rm cov}=-0.0035$ Ha ($-0.095$ eV), $E^{\rm blk}=-0.0179$ Ha ($-0.49$ eV) and Löwdin ICOHP $=-0.7577$ Ha ($-20.6$ eV). The atoms give $D=-190.111959-340.987900+531.174798=0.0749$ Ha $=2.04$ eV. In magnitude the three are about $0.05D$, $0.24D$ and $10D$. None of them is converged in the basis: def2-TZVP gives $-0.019$, $-0.011$ and $-1.37$ Ha with $D=0.077$ Ha, that is $0.25D$, $0.14D$ and $18D$, so $E_{\rm cov}$ grows about fivefold and changes places with $E^{\rm blk}$ while $D$ moves by 3%. The transformation $S^{-1/2}$ mixes the atoms and conserves ${\rm tr}\,PH$, so the larger Löwdin pair term is balanced by an equal and opposite change of the on-site terms. The near vanishing of $E_{\rm cov}$ in a bound molecule is what the output shows for this basis, in which all 44 functions enter, including those for the P core; no explanation of its size is offered.

Tilting all $p$ axes by $45^\circ$ takes $E_{\rm cov}$ to $-0.01171$ Ha. The change, $-0.00822$ Ha, matches the formula of 5(b) and is more than twice the original value. Rotating the $d$ shells as well gives $-0.0124$ Ha. One random on-site mixing, $T=\mathbb 1$ plus Gaussian entries of width $0.05$, spans the same space and gives $E_{\rm cov}=+0.2463$ Ha. Twenty such draws range from $-0.08$ to $+0.28$ Ha. ICOHP, ICOOP and $E^{\rm blk}$ survive both transformations. The Löwdin ICOHP does not survive the mixing, which is not orthogonal: over the same draws it lies between $-1.00$ and $-0.74$ Ha.

The remainder is $-378.1754+51.4985-39.7321+63.0000=-303.4090$ Ha, with $E_{nn}=21\times15/5$, and $-227.7658-303.4090=-531.1748$ Ha recovers $E_{\rm tot}$. For the atoms it is $-531.0999+228.1042=-302.9957$ Ha, so $\Delta E_{\rm rem}=-0.4133$ Ha. The balance is

$$-D=-0.0489+0.3873-0.4133=-0.0749\ \text{Ha}.$$

Each of the two neglected terms is about five times $D$ (in def2-TZVP $0.470$ and $-0.508$ Ha, six to seven times $D$). ICOHP at the vacuum zero is of the same order as $-D$, about two thirds of it in this basis and half in def2-TZVP, but this carries no weight: at the other zero $0.0825$ Ha passes from the on-site change to ICOHP, because the atomic band energies move by $cN$ and the on-site sum by $c\,(N-{\rm ICOOP})$, and $D$ stays. The on-site change is $-227.7170+228.1042$, which is $0.3872$ Ha from these rounded terms and $0.3873$ Ha when the difference is taken before rounding.

**Recommendation**

The identification of ICOHP with a bond energy should be withdrawn. ICOHP values in a nonorthogonal basis should be reported with the basis set, the zero of the potential and ICOOP, so that $c_0$ and $c^*$ can be judged. The basis belongs in the report because the pair term depends on which functions are assigned to each atom, as the Löwdin value in section 6 shows. Values from calculations with different zeros should be brought to a common zero with $c\,{\rm ICOOP}$ before they are compared. This removes the difference in convention, but the result still depends on the common zero chosen. $E_{\rm cov}$ may be reported as a quantity free of the zero, with the basis set, the on-site orbitals and their axes stated; that it measures bond strength is not shown here. A bond energy in the sense of section 2 needs a difference of total energies, with the separated products stated.

## Numbers as computed

```
dimer: alpha=-0.5 Ha, beta=-0.4 Ha, S=0.4, sign change at c0=1.000 Ha
 c=0.0 Ha, 2 e: ICOHP=-0.5714 Ha, ICOOP=0.5714, Ecov=-0.2857 Ha
 c=0.0 Ha, 4 e: ICOHP=0.7619 Ha, ICOOP=-0.7619, Ecov=0.3810 Ha
 c=1.5 Ha, 2 e: ICOHP=0.2857 Ha, ICOOP=0.5714, Ecov=-0.2857 Ha
 c=1.5 Ha, 4 e: ICOHP=-0.3810 Ha, ICOOP=-0.7619, Ecov=0.3810 Ha
chain: a=5.0 bohr, sites [0.0, 2.0] bohr, depths [1.2, 0.8] Ha, width 1.0 bohr, exponent 0.5 bohr^-2, Nk=24
 cell average of V = -0.70898 Ha, so c = 0.70898 Ha = 19.292 eV
 overlaps: short 0.36788, long 0.10540
 P_AB: short 0.54181, long 0.15639; q_A=1.52504, q_B=0.47496
 [well zero] e_A=-0.68138, e_B=-0.43995, H_short=-0.40770, H_long=-0.14094 Ha
   band top=-0.69691, E_band=-1.49122, sum e q=-1.24809, all Ecov=-0.24313 Ha
   short: ICOHP=-0.44179 Ha, ICOOP=0.39864, Ecov=-0.21829 Ha, ICOHP-top*ICOOP=-0.16397 Ha
   long: ICOHP=-0.04408 Ha, ICOOP=0.03297, Ecov=-0.02560 Ha, ICOHP-top*ICOOP=-0.02111 Ha
 [average zero] e_A=0.02761, e_B=0.26903, H_short=-0.14688, H_long=-0.06622 Ha
   band top=0.01207, E_band=-0.07326, sum e q=0.16988, all Ecov=-0.24313 Ha
   short: ICOHP=-0.15916 Ha, ICOOP=0.39864, Ecov=-0.21829 Ha, ICOHP-top*ICOOP=-0.16397 Ha
   long: ICOHP=-0.02071 Ha, ICOOP=0.03297, Ecov=-0.02560 Ha, ICOHP-top*ICOOP=-0.02111 Ha
 short ICOHP -12.022 -> -4.331 eV, Ecov -5.940 eV
 rank swap at c*=1.08759 Ha, short-bond sign change at c0=1.10824 Ha
InP triplet, R=5.0 bohr, UKS PBE/def2-SVP: N=36, nao=44
 six charges q=-16.6667 e at 500.0 bohr: c=0.2000 Ha = 5.442 eV, max|V-cS|=7.7e-10 Ha
 E_tot=-531.174798 Ha; shifted -523.974798 + nuclei -7.200000 = -531.174798 Ha
 E_band -227.7658 -> -220.5658 Ha; on-site -227.7170 -> -220.5995 Ha
 ICOOP=0.4126, c*ICOOP=0.0825 Ha = 2.246 eV
 ICOHP: -0.0489 -> 0.0337 Ha (-1.329 -> 0.916 eV)
 Ecov: -0.0035 -> -0.0035 Ha (-0.095 -> -0.095 eV)
 block: -0.0179 -> -0.0179 Ha (-0.487 -> -0.487 eV)
 Loewdin ICOHP: -0.7577 -> -0.7577 Ha (-20.617 -> -20.617 eV)
 p axes tilted 45 deg: Ecov=-0.01171 Ha, change -0.00822 Ha, formula -0.00822 Ha
 random on-site mixing: Ecov=0.2463 Ha, ICOHP=-0.0489 Ha, block=-0.0179 Ha
 E_H=378.1754, tr(P vxc)=-51.4985, E_xc=-39.7321, E_nn=63.0000, remainder=-303.4090 Ha
 atoms: E(In)=-190.111959, E(P)=-340.987900, band sum=-228.1042 Ha
 binding D=0.0749 Ha = 2.039 eV
 -D = ICOHP -0.0489 + on-site change 0.3873 + remainder change -0.4133 Ha
```
